A shape-consistent pseudopotential cannot usefully be matched inside the outermost node of its reference orbital, but division by zero is not always the reason. If the reference orbital comes from a local potential, the inversion at the node is a quotient 0/0 with a finite limit. There is no pole, and the construction fails because the wanted level is no longer the lowest one. If the orbital comes from Hartree-Fock theory, core-valence exchange generally leaves a true pole, and in beryllium it does. When the matching radius $r_c$ approaches the node $r_0$ from outside, every nodeless pseudo-orbital requires a barrier whose height grows, to leading order, at least as $1/[2(r_c-r_0)^2]$ in atomic units, for both kinds of reference.

## Conventions

The algebra uses atomic units; numbers are in eV and Å. The reference orbital is $u(r)=rR(r)$, normalized by $\int_0^\infty u^2\,dr=1$, with energy $\varepsilon$. Its outermost node is $r_0>0$, and its sign is chosen so that $u>0$ beyond $r_0$. Up to the last section the orbital is an s orbital.

The pseudo-orbital $\phi$ equals $u$ for $r\ge r_c$. Inside $r_c$ it is a smooth function without nodes, apart from the zero $\phi(0)=0$ that every function of the form $rR(r)$ has. Value and slope are continuous at $r_c$. Requiring $-\tfrac12\phi''+V\phi=\varepsilon\phi$ and dividing by $\phi$ gives the inversion

$$V(r)=\varepsilon+\frac{\phi''(r)}{2\phi(r)} .$$

This $V$ is the screened potential: it still contains the field of the valence electrons. If $r_c<r_0$, then $\phi=u$ at $r_0$, so $\phi$ vanishes there whatever is done inside $r_c$. The denominator is zero. What follows depends on the numerator.

## Counter-example: beryllium with a local potential

Take the Be atom, $1s^22s^2$, in the exchange-only local density approximation. The 2s orbital has $\varepsilon=-4.627$ eV and a node at $r_0=0.3178$ Å. It obeys

$$u''=2\,[V_{\rm AE}(r)-\varepsilon]\,u ,$$

where $V_{\rm AE}$ is the local all-electron potential, finite at $r_0$. Since $u(r_0)=0$, also $u''(r_0)=0$: the numerator vanishes together with the denominator. For the limit, differentiate once more,

$$u'''=2V_{\rm AE}'\,u+2(V_{\rm AE}-\varepsilon)\,u' ,$$

so that $u'''(r_0)=2[V_{\rm AE}(r_0)-\varepsilon]\,u'(r_0)$. Near the node $u''\approx u'''(r_0)(r-r_0)$ and $u\approx u'(r_0)(r-r_0)$. The factor $r-r_0$ cancels:

$$\varepsilon+\frac{u''}{2u}\;\to\;\varepsilon+\frac{u'''(r_0)}{2u'(r_0)}=V_{\rm AE}(r_0).$$

The slope $u'(r_0)$ is not zero, because a solution with $u=u'=0$ at one point vanishes everywhere.

The numbers agree. The all-electron potential at the node is $-89.35$ eV. Inversion gives $-89.77$ eV at 0.001 Å inside the node and $-88.94$ eV at 0.001 Å outside. At a distance of 0.0001 Å the values are $-89.27$ and $-89.43$ eV, slightly in the wrong order. This is numerical error. The computed orbital has $|u''/u'|=3.3\times10^{-6}$ Å$^{-1}$ at its node instead of zero. With $\hbar^2/m=7.62$ eV Å$^2$, this residue contributes

$$\tfrac12\times7.62\times\frac{3.3\times10^{-6}}{10^{-4}}\ \text{eV}\approx0.13\ \text{eV},$$

which is the size of the discrepancy. An orbital that does not satisfy its equation exactly at the node thus acquires a small artificial pole.

Now match at $r_c=0.7\,r_0=0.2225$ Å. The inversion yields a finite potential, and $\phi$ solves its Schrödinger equation with energy $\varepsilon$. The two lowest s levels of this potential, found by diagonalization, are

$$-102.813\ \text{eV}\qquad\text{and}\qquad -4.627\ \text{eV}.$$

The valence level is reproduced, but as the second level. The lower one lies close to the all-electron 1s level at $-103.218$ eV. At this fixed potential, two valence electrons placed in the lowest s level would occupy a core-like state. The potential has not removed the core. With $r_c=1.5\,r_0$ instead, the lowest s level is $-4.627$ eV, as it should be.

## The same atom in Hartree-Fock theory

In Hartree-Fock theory the orbital equation is not of the form $u''=(\text{function})\times u$, and the cancellation is lost. Let $u_1$ and $u_2$ be the 1s and 2s orbitals. For s orbitals the angular average of $1/r_{12}$ is $1/\max(r,s)$, where $r$ and $s$ are the two radii. Define

$$J_i(r)=\int_0^\infty\frac{u_i(s)^2}{\max(r,s)}\,ds,\qquad Y_{12}(r)=\int_0^\infty\frac{u_1(s)u_2(s)}{\max(r,s)}\,ds .$$

Each doubly occupied orbital contributes twice its Coulomb term minus its exchange term. Acting on $u_2$, the 1s shell gives $2J_1u_2-Y_{12}u_1$, and the 2s shell gives $2J_2u_2-J_2u_2=J_2u_2$. Hence

$$-\tfrac12u_2''+\left[-\frac4r+2J_1+J_2-\varepsilon\right]u_2-Y_{12}\,u_1=0 .$$

At the node of $u_2$ the bracket drops out, but the last term does not:

$$u_2''(r_0)=-2\,u_1(r_0)\,Y_{12}(r_0).$$

With $u_2\approx u_2'(r_0)(r-r_0)$ in the denominator, the inversion gives a simple pole,

$$V(r)\approx\frac{A}{r-r_0},\qquad A=\frac{u_2''(r_0)}{2u_2'(r_0)}=-\frac{u_1(r_0)\,Y_{12}(r_0)}{u_2'(r_0)} .$$

The sign of $A$ follows from orthogonality. Split the integral for $Y_{12}$ at $r_0$:

$$Y_{12}(r_0)=\frac1{r_0}\int_0^{r_0}u_1u_2\,ds+\int_{r_0}^\infty\frac{u_1u_2}{s}\,ds .$$

Since $\int_0^\infty u_1u_2\,ds=0$, the first integral is minus the integral of $u_1u_2$ from $r_0$ to infinity. Therefore

$$Y_{12}(r_0)=-\int_{r_0}^\infty u_1u_2\left(\frac1{r_0}-\frac1s\right)ds .$$

Beyond $r_0$ the bracket and $u_2$ are positive. Taking the 1s orbital to be positive as well, $Y_{12}(r_0)<0$. As $u_2'(r_0)>0$, it follows that $A>0$: the potential tends to $-\infty$ just inside the node and to $+\infty$ just outside.

For Be the Hartree-Fock node is at 0.3120 Å. The exchange integral gives $A=1.312$ eV Å (0.0911 hartree bohr), and so does the inverted potential itself. At 0.001 Å outside the node the pole term is $1.312/0.001=1312$ eV. The inverted value is 1215 eV, so a smooth background of about $-97$ eV remains. At 0.001 Å inside, the inverted value is $-1411$ eV, with a background of about $-98$ eV.

This pole lies where $\phi=u$, so no choice of the inner function can remove it. Subtracting the valence repulsion does not help either, because that repulsion is finite at $r_0$. In a quantum Monte Carlo calculation, the potential value sampled by an electron at this radius would be unbounded.

## The general statement

Let $\delta=r_c-r_0$ and $L=u'(r_c)/u(r_c)$.

1. If $r_c<r_0$ and the reference potential is local and finite at $r_0$, then $V$ is finite at $r_0$, but $\varepsilon$ is not the lowest s level of $V$.
2. If $r_c<r_0$ and the orbital equation has a nonlocal term, $V$ has a simple pole at $r_0$ whenever $u''(r_0)\neq0$.
3. If $r_c>r_0$ and $Lr_c>1$, every shape-consistent pseudo-orbital without nodes obeys
$$\max_{0<r<r_c}V\;\ge\;\varepsilon+\frac{K^2}{2},\qquad K\coth(Kr_c)=L ,$$
and $K^2\delta^2\to1$ as $\delta\to0$, so that $K^2/2$ equals $1/(2\delta^2)$ to leading order.

The third part does not assume norm conservation, a particular inner function, or a local reference potential.

## Proof of the first two parts

The finiteness in part 1 and the pole in part 2 follow from the expansions above, which used only $u(r_0)=0$ and $u'(r_0)\ne0$. It remains to show that a level below $\varepsilon$ exists in part 1.

Take the trial function $\chi$ that equals $\phi$ for $r\le r_0$ and zero beyond. It is continuous, because $\phi(r_0)=0$. Its energy integral is

$$\int_0^{r_0}\left(\tfrac12\phi'^2+V\phi^2\right)dr=\Big[\tfrac12\phi\phi'\Big]_0^{r_0}+\int_0^{r_0}\phi\left(-\tfrac12\phi''+V\phi\right)dr=\varepsilon\int_0^{r_0}\phi^2dr .$$

The boundary term vanishes because $\phi$ is zero at both ends. The mean energy of $\chi$ is thus $\varepsilon$, and the lowest level is at most $\varepsilon$. If it were equal to $\varepsilon$, then $\chi$ would minimize the energy and so solve the Schrödinger equation. But $\chi$ vanishes throughout the region beyond $r_0$, and a solution with that property is zero everywhere. The lowest level therefore lies strictly below $\varepsilon$.

Conversely, a nodeless $\phi$ does belong to the lowest level. Replacing a lowest state by its absolute value does not change its energy, so it can be chosen non-negative. Its overlap with a positive $\phi$ is then positive. Eigenfunctions of different levels are orthogonal, so the two levels coincide. This is why nodelessness is demanded in the first place.

## Proof of the barrier bound

Now $r_c>r_0$, and $\phi>0$ for all $r>0$. Compare $\phi$ with $g(r)=\sinh(Kr)$, which satisfies $g''=K^2g$ and $g(0)=0$. Choose $K$ so that $g$ has the logarithmic derivative $L$ at $r_c$:

$$\frac{g'(r_c)}{g(r_c)}=K\coth(Kr_c)=L .$$

As $K$ rises from zero to infinity, the left side rises from $1/r_c$ to infinity, so there is one solution when $Lr_c>1$. Differentiate the Wronskian of the two functions and insert $\phi''=2(V-\varepsilon)\phi$:

$$(\phi'g-\phi g')'=\phi''g-\phi g''=\left[2(V-\varepsilon)-K^2\right]\phi g .$$

Integrate from 0 to $r_c$. At 0 both functions vanish. At $r_c$ their logarithmic derivatives are equal, so $\phi'g=\phi g'$. The left side gives zero, and after division by 2

$$\int_0^{r_c}\left[V-\varepsilon-\tfrac12K^2\right]\phi g\,dr=0 .$$

The weight $\phi g$ is positive. The weighted mean of $V$ inside $r_c$ is therefore $\varepsilon+K^2/2$ for every admissible $\phi$. Reshaping the pseudo-orbital redistributes the potential and changes the weight, but this mean stays fixed. A maximum cannot lie below a mean, which proves the bound.

Equality requires a flat inner potential, for which $\phi$ is proportional to $\sinh(Kr)$. For $r_c=1.3\,r_0$ in the local Be example, its height is 374.1 eV, and diagonalization returns the lowest level at $-4.627$ eV. This softest barrier does not conserve the norm near the node. There $\phi\approx u(r_c)\,e^{-K(r_c-r)}$, with inner norm about $u(r_c)^2/(2K)$. That tends to zero, while the reference orbital keeps a finite norm inside $r_0$.

For the limit, expand about the node with $s=u'(r_0)$ and $u''(r_0)=2As$, where $A=0$ for a local potential:

$$u(r_c)=s\,(\delta+A\delta^2+\dots),\qquad u'(r_c)=s\,(1+2A\delta+\dots).$$

Dividing, with $1/(1+A\delta)\approx1-A\delta$, gives

$$L=\frac1\delta(1+2A\delta)(1-A\delta)+\dots=\frac1\delta+A+O(\delta).$$

So $L$ diverges as $1/\delta$. For large $L$ the factor $\coth(Kr_c)$ tends to 1 exponentially, hence $K-L\to0$ and $K^2\delta^2\to1$. The agreement of $K^2/2$ with $1/(2\delta^2)$ is one of ratio: the difference is $A/\delta$ plus a bounded term. In the local Be example, $K^2\delta^2$ is 0.987, 0.9987 and 0.99985 at $r_c/r_0=1.10$, 1.03 and 1.01.

The physical content is simple. Just outside the node the orbital is small and rises steeply. A function that has this value and slope, yet stays positive further in, must bend away from zero within a distance of about $\delta$. Bending away from the axis means $\phi''/\phi>0$, that is, a potential above $\varepsilon$. A length $\delta$ corresponds to an energy of order $1/\delta^2$.

## Hardness of a norm-conserving construction

One might suspect that a norm-conserving solution ceases to exist near the node. It does not. Take

$$\phi=r\,e^{p(y)},\qquad y=\frac{r^2}{r_c^2}-1,\qquad p=c_0+c_1y+c_2y^2-\alpha y^3 .$$

At $r_c$, where $y=0$, the cubic term and its first two derivatives vanish. The coefficients $c_0,c_1,c_2$ can therefore match the value, slope and curvature of $u$ independently of $\alpha$. Explicitly, $c_0=\ln[u(r_c)/r_c]$. Since $\phi'/\phi=1/r+dp/dr$, the required slope is $p_1=L-1/r_c$. A second differentiation gives $\phi''/\phi=(2/r)\,dp/dr+d^2p/dr^2+(dp/dr)^2$, so the required second derivative is

$$p_2=\frac{u''(r_c)}{u(r_c)}-\frac{2p_1}{r_c}-p_1^2 .$$

From $dy/dr=2r/r_c^2$ one has, at $r_c$, $p_1=2c_1/r_c$ and $p_2=(8c_2+2c_1)/r_c^2$. Hence $c_1=r_cp_1/2$ and $c_2=(r_c^2p_2-2c_1)/8$.

The inner norm contains the factor $e^{2\alpha(-y)^3}$ with $-y>0$. It rises steadily from zero to infinity as $\alpha$ runs from $-\infty$ to $\infty$. Exactly one $\alpha$ conserves the norm, for every $r_c>r_0$. For $r_c<r_0$ the same form is used with $|u|$, and the sign is restored afterwards.

For Be with the local potential the results are as follows. The cutoff is the plane-wave energy above which less than 0.1 eV of the orbital's kinetic energy is missing. It is read from a wave-number grid of step 0.05 bohr$^{-1}$, which resolves it to about 4 eV in the first row and 60 eV in the last, and it is rounded accordingly.

| $r_c/r_0$ | $\delta$ (Å) | bound (eV) | max $V$ (eV) | cutoff (eV) |
|---|---|---|---|---|
| 2.0 | 0.318 | 6.4 | 24 | 130 |
| 1.5 | 0.159 | 111 | 269 | 2100 |
| 1.3 | 0.095 | 374 | 727 | 5100 |
| 1.2 | 0.064 | 894 | 1627 | 10100 |
| 1.1 | 0.032 | 3717 | 8543 | 26500 |

The row at 1.3 shows the arithmetic. Here $L=9.975$ Å$^{-1}$ and $r_c=0.4131$ Å, so $Lr_c=4.121$. Solving $z\coth z=4.121$ gives $z=4.119$ and $K=z/r_c=9.970$ Å$^{-1}$. Then $\tfrac12\times7.62\times9.970^2=378.7$ eV, and adding $\varepsilon=-4.6$ eV gives 374.1 eV. The limiting form $1/(2\delta^2)$ is 419 eV at this radius. At $r_c=2r_0$ it is 38 eV against a bound of 6.4 eV, so it should be used only close to the node.

The actual maxima exceed the bound by factors between about 1.8 and 3.7. Between the last two rows the maximum grows as $\delta^{-2.39}$, a local slope and not an asymptotic law. This construction also digs a deep well at the origin, from $-34$ eV in the first row to $-7620$ eV in the last. The cutoff rises about two hundredfold. The cutoffs and well depths quoted were computed for this family of functions only; the bound holds for all.

## Removing the screening, and higher angular momentum

The potential used in a molecule is obtained by subtracting the valence electrons' own field from $V$. This could cancel the barrier only if that field diverged at the same place. To exclude this, restrict the argument to a window $a\le r\le r_c$ with fixed $a$, $0<a<r_0$. Take $g=\sinh[K(r-a)]$ with $K\coth[K(r_c-a)]=L$, which has a solution when $L(r_c-a)>1$. The Wronskian still vanishes at $r_c$. At $a$, where $g=0$ and $g'=K$, it equals $-K\phi(a)$. Integration gives

$$\int_a^{r_c}\left[2(V-\varepsilon)-K^2\right]\phi g\,dr=K\phi(a)>0 ,$$

so $V$ exceeds $\varepsilon+K^2/2$ somewhere in the window, and again $K\to1/\delta$.

The repulsion from two valence electrons of unit norm each is $2\int\phi(s)^2/\max(r,s)\,ds\le2/r\le2/a$. For $r_c=1.1\,r_0$ and $a=0.55\,r_0$ this is at most 165 eV, while the window bound is 3717 eV. The local exchange potential is negative, so subtracting it raises the barrier further. The unscreened potential must therefore still exceed about $3717-165=3552$ eV.

For $l>0$ the inversion reads $V_l=\varepsilon-l(l+1)/(2r^2)+\phi''/(2\phi)$. The window argument then applies to the sum $V_l+l(l+1)/(2r^2)$. In the window the centrifugal term is at most $l(l+1)/(2a^2)$, which stays fixed as $\delta\to0$, so $V_l$ itself must diverge at least as $1/(2\delta^2)$ to leading order.

The bound loses its force far from the node. When $Lr_c=1$ the comparison function is $g=r$ and the mean of $V$ is just $\varepsilon$. When $Lr_c<1$ it is a sine, and the mean lies below $\varepsilon$, so no barrier is enforced. An orbital without a radial node, such as a 1s or 2p orbital, has no $r_0$, and this obstacle to a small matching radius is absent.

## Numerical output

The program is published apart. Its output:

```
Be atom, nuclear charge Z = 4
LDA exchange-only: 1s level -103.218 eV, 2s level -4.627 eV
Hartree-Fock: 1s level -128.783 eV, 2s level -8.416 eV
Gaussian-basis check, 2s: LDA -4.627 eV, HF -8.416 eV
2s node r0: LDA 0.3178 A (0.6006 bohr), HF 0.3120 A (0.5896 bohr)
u''/u' at the node: LDA 3.3e-06 1/A (magnitude), HF 0.3444 1/A
LDA all-electron potential at its node: -89.35 eV
Inverted potential near the node: r-r0 (A), LDA (eV), HF (eV)
   -0.0100     -93.76      -233.54
   -0.0010     -89.77     -1410.57
   -0.0001     -89.27    -13220.44
    0.0001     -89.43     13024.66
    0.0010     -88.94      1214.78
    0.0100     -85.25        37.43
HF pole strength A from inversion: 1.31225 eV A
HF pole strength A from exchange integral: 1.31225 eV A (0.091131 hartree bohr)
LDA, rc = 0.7 r0 = 0.2225 A: two lowest s levels -102.813, -4.627 eV
LDA, rc = 1.5 r0 = 0.4767 A: lowest s level -4.627 eV
LDA hardness table, energies in eV, lengths in A, L = u'/u in 1/A
 rc/r0     rc   delta      L    bound  1/(2d^2)    max V     V(0)   cutoff
  2.00  0.6356  0.3178   2.143      6.4     37.7      23.9     -34.4      131
  1.50  0.4767  0.1589   5.577    111.4    150.9     269.0    -800.4     2075
  1.30  0.4131  0.0953   9.975    374.1    419.1     726.5   -1894.3     5121
  1.20  0.3814  0.0636  15.355    893.6    943.1    1627.0   -3230.6    10103
  1.10  0.3496  0.0318  31.256   3717.4   3772.2    8542.6   -7620.3    26521
Local growth power of max V in 1/delta, last two rows: 2.39
Flat inner potential at rc = 1.3 r0: height 374.1 eV, lowest s level -4.627 eV
rc = 1.1 r0, window from rc/2 to rc: bound 3717.1 eV, max V 8542.0 eV
Hartree screening limit 2/r at r = 0.55 r0: 164.8 eV
K^2 delta^2 at rc/r0 = 1.10, 1.03, 1.01: 0.98669, 0.99870, 0.99985
all tests passed
```
